# Phonon-assisted ac conductivity of independent donor pairs: a program that tests the result

```python
"""
Result under test: phonon-assisted ac conductivity of independent site pairs,
    Re sigma = (pi^4/384) e^2 g^2 kT a^5 omega L^4,   L = ln(nu/omega) >> 1.
g: constant density of levels per energy and volume; a: decay length of the
wave function exp(-r/a); nu: phonon attempt frequency; omega: angular frequency.
A pair at distance r with level difference delta*kT relaxes at the rate
    1/tau = nu exp(-2r/a) phi(delta),   phi = 1 + exp(-|delta|).
Levels x1, x2 are in units of kT from the Fermi level; u is the Coulomb energy
of the pair in units of kT (zero in the result under test).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp

PI = np.pi


def pair_weight(x1, x2, u=0.0):
    """Probability of one electron on the pair times p1*p2, from four states."""
    b1, b2 = np.exp(-x1), np.exp(-x2)
    partition = 1 + b1 + b2 + b1 * b2 * np.exp(-u)
    single = (b1 + b2) / partition
    p1 = b1 / (b1 + b2)
    p2 = b2 / (b1 + b2)
    return single * p1 * p2


def energy_integral(low, high, u=0.0, points=1601):
    x = np.linspace(low, high, points)
    values = pair_weight(x[:, None], x[None, :], u)
    return simpson(simpson(values, x=x, axis=1), x=x)


def phi(delta):
    return 1 + np.exp(-np.abs(delta))


def separation_integral(log_ratio):
    """Integral of z^4 wt/(1+(wt)^2) over z = 2r/a, with wt = exp(z-log_ratio)."""
    z = np.linspace(0, log_ratio + 45, 6001)
    wt = np.exp(z - log_ratio)
    return simpson(z**4 * wt / (1 + wt**2), x=z)


def series(lam):
    return lam**4 + 1.5 * PI**2 * lam**2 + 5 * PI**4 / 16


delta_grid = np.linspace(1e-9, 40, 801)
delta_weight = delta_grid / (2 * np.sinh(delta_grid))
delta_norm = simpson(delta_weight, x=delta_grid)


def direct_average(log_ratio):
    """Separation integral averaged over level differences, by quadrature."""
    values = np.array([separation_integral(log_ratio + np.log(phi(d)))
                       for d in delta_grid[::4]])
    return (simpson(values * delta_weight[::4], x=delta_grid[::4])
            / simpson(delta_weight[::4], x=delta_grid[::4]))


def series_average(log_ratio):
    values = series(log_ratio + np.log(phi(delta_grid)))
    return simpson(values * delta_weight, x=delta_grid) / delta_norm


def local_exponent(log_ratio, step=0.05):
    up = np.log(direct_average(log_ratio + step))
    down = np.log(direct_average(log_ratio - step))
    return 1 - (up - down) / (2 * step)


# Driven single pair: integrate the master equation in time, without
# linearizing the rates in the field
delta0, drive, w = 1.3, 0.01, 0.7


def master(t, state):
    delta = delta0 + drive * np.cos(w * t)
    hop_12, hop_21 = min(1.0, np.exp(-delta)), min(1.0, np.exp(delta))
    rate = hop_12 * (1 - state[0]) - hop_21 * state[0]
    return [rate, -rate * np.cos(w * t)]


period = 2 * PI / w
run = solve_ivp(master, (0, 12 * period), [1 / (1 + np.exp(delta0)), 0.0],
                t_eval=[11 * period, 12 * period], rtol=1e-10, atol=1e-13,
                max_step=period / 40)
loss_time = 2 * (run.y[1, 1] - run.y[1, 0]) / (period * drive)
tau0 = 1 / phi(delta0)
loss_debye = (w**2 * tau0 / (1 + (w * tau0)**2)
              / (4 * np.cosh(delta0 / 2)**2))
assert abs(loss_time / loss_debye - 1) < 1e-3

# Energy statistics
full_integral = energy_integral(-40, 40)
assert abs(full_integral / (PI**2 / 4) - 1) < 1e-5
s_grid = np.linspace(-40, 40, 4001)
for d in (0.5, 2.0, 5.0):
    weight = pair_weight(s_grid + d / 2, s_grid - d / 2)
    closed = 1 / (4 * np.cosh(d / 2) * (np.cosh(s_grid) + np.cosh(d / 2)))
    assert np.allclose(weight, closed, rtol=1e-9, atol=0)
    assert abs(simpson(weight, x=s_grid) / (d / (2 * np.sinh(d))) - 1) < 1e-6
coulomb_30 = energy_integral(-75, 45, u=30.0, points=2001)
assert abs(coulomb_30 - 32) < 1e-2

# Separation integral, its leading term, and the frequency exponent
for trial in (12.0, 20.0):
    assert abs(separation_integral(trial) / (PI / 2 * series(trial)) - 1) < 1e-4
assert abs(separation_integral(60.0) / (PI / 2 * 60.0**4) - 1) < 0.01
exponent_40 = local_exponent(40.0)
assert abs(exponent_40 - (1 - 4 / 40)) < 0.003

# Worked example: rough values for defect-rich amorphous silicon
e, k_B = const.e, const.k
temperature = 300.0      # K
g_eV_cm3 = 1e18          # 1/(eV cm^3)
a_nm = 1.0               # nm
nu = 1e13                # 1/s
frequency = 1e7          # Hz
band_width = 0.2         # eV, Fermi level in the middle
kappa = 11.7             # relative permittivity
tunnel_0 = 0.5           # eV, tunnel integral = tunnel_0 exp(-r/a)
band_sigma_0, band_gap_up = 200.0, 0.7   # S/cm and eV, band conduction

kT = k_B * temperature
kT_eV = kT / e
g_SI = g_eV_cm3 * 1e6 / e
a = a_nm * 1e-9
omega = 2 * PI * frequency
L = np.log(nu / omega)
r_nm = a_nm * L / 2


def sigma_leading(w_ang, thermal):
    """Leading-log conductivity in S/cm."""
    value = (PI**4 / 384 * e**2 * g_SI**2 * thermal * a**5
             * w_ang * np.log(nu / w_ang)**4)
    return value / 100


sigma = sigma_leading(omega, kT)
log_factor = series_average(L) / L**4
assert abs(direct_average(L) / (PI / 2 * series_average(L)) - 1) < 1e-3

# Whole conductivity by Monte Carlo over random pairs, in SI units
rng = np.random.default_rng(7)
samples = 2_000_000
q1 = np.clip(rng.random(samples), 1e-12, 1 - 1e-12)
q2 = np.clip(rng.random(samples), 1e-12, 1 - 1e-12)
x1, x2 = 2 * np.log(q1 / (1 - q1)), 2 * np.log(q2 / (1 - q2))
energy_measure = kT**2 * 4 / (q1 * (1 - q1) * q2 * (1 - q2))
r_max = a * (L / 2 + 8)
r = r_max * rng.random(samples)
cosine = 2 * rng.random(samples) - 1
tau = np.exp(2 * r / a) / (nu * phi(x1 - x2))
response = (e * r * cosine)**2 / kT * pair_weight(x1, x2)
response *= omega**2 * tau / (1 + (omega * tau)**2)
terms = (0.5 * g_SI**2 * energy_measure * 4 * PI * r**2 * r_max
         * response / 100)
sigma_mc = terms.mean()
error_mc = terms.std() / np.sqrt(samples)
assert error_mc / sigma_mc < 0.005
assert abs(sigma_mc - sigma * log_factor) < 5 * error_mc


# Finite band: proportionality to T and its loss when kT is not small
def band_factor(temp):
    half = band_width * e / (2 * k_B * temp)
    return energy_integral(-half, half) / (PI**2 / 4)


ratio_T = 2 * band_factor(100.0) / band_factor(50.0)
assert abs(ratio_T - 2) < 0.02
band_300 = band_factor(temperature)


# Coulomb energy of the pair at the dominant separation
def coulomb_energy(r_in_nm):
    return e / (4 * PI * const.epsilon_0 * kappa * r_in_nm * 1e-9)


U_eV = coulomb_energy(r_nm)
u = U_eV / kT_eV
coulomb_factor = energy_integral(-45, 40, u=u) / (PI**2 / 4)

# Same frequency and attempt rate, rough shallow-donor values.
# Energy integral only: the tunnel splitting exceeds kT here, so the
# localized-level pair model does not give the conductivity of these donors.
a_shallow, T_shallow = 2.0, 5.0
U_shallow = coulomb_energy(a_shallow * L / 2)
u_shallow = U_shallow * e / (k_B * T_shallow)
shallow_factor = (energy_integral(-45 - u_shallow, 40, u=u_shallow, points=2001)
                  / (PI**2 / 4))

# Other neglected effects
g_nm = g_eV_cm3 * 1e-21
third_sites = 27 / 16 * 4 * PI / 3 * r_nm**3 * g_nm * 4 * kT_eV
tunnel = tunnel_0 * np.exp(-r_nm / a_nm)
near = np.linspace(1e-9, 2 * tunnel / kT_eV, 401)
tunnel_share = simpson(near / (2 * np.sinh(near)), x=near) / delta_norm
site_density = g_eV_cm3 * band_width
r_c_nm = (2.7 * 3 / (4 * PI * site_density * 1e-21))**(1 / 3)
rate_c = nu * np.exp(-2 * r_c_nm / a_nm)
sigma_dc = e**2 * g_SI * (r_c_nm * 1e-9)**2 * rate_c / 6 / 100
sigma_band = band_sigma_0 * np.exp(-band_gap_up / kT_eV)
field_limit = kT_eV / (r_nm * 1e-7) * 1e-6

print("TESTS")
print(f"driven pair, loss from time integration: {loss_time:.6f} (reduced)")
print(f"driven pair, loss from Debye formula: {loss_debye:.6f} (reduced)")
print(f"energy integral, four-state sum: {full_integral:.6f}")
print(f"pi^2/4: {PI**2 / 4:.6f}")
print(f"energy integral at u = 30: {coulomb_30:.4f}")
print(f"frequency exponent at L = 40, quadrature: {exponent_40:.4f}")
print(f"conductivity ratio 100 K / 50 K, finite band, no Coulomb energy: {ratio_T:.4f}")
print("EXAMPLE INPUTS (rough, defect-rich amorphous silicon)")
print(f"temperature: {temperature:.0f} K; frequency: {frequency / 1e6:.0f} MHz")
print(f"density of levels g: {g_eV_cm3:.1e} 1/(eV cm^3)")
print(f"decay length a: {a_nm:.1f} nm; attempt frequency: {nu:.1e} 1/s")
print(f"band width: {band_width:.2f} eV; permittivity: {kappa:.1f}")
print(f"tunnel prefactor: {tunnel_0:.2f} eV")
print(f"band conduction: {band_sigma_0:.0f} S/cm, {band_gap_up:.2f} eV")
print("EXAMPLE RESULTS")
print(f"thermal energy kT: {kT_eV:.5f} eV")
print(f"angular frequency: {omega:.4e} 1/s")
print(f"logarithm L: {L:.3f}; L^4: {L**4:.1f}")
print(f"dominant separation: {r_nm:.2f} nm")
print(f"numerical prefactor pi^4/384: {PI**4 / 384:.5f}")
print(f"leading conductivity: {sigma:.3e} S/cm = {sigma * 100:.3e} S/m")
for f_hz in (1e6, 1e8):
    print(f"leading conductivity at {f_hz / 1e6:.0f} MHz: "
          f"{sigma_leading(2 * PI * f_hz, kT):.3e} S/cm")
print(f"factor from lower powers of L and phi: {log_factor:.4f}")
print(f"conductivity with that factor: {sigma * log_factor:.3e} S/cm")
print(f"Monte Carlo conductivity: {sigma_mc:.3e} +- {error_mc:.1e} S/cm")
print(f"frequency exponent 1-4/L: {1 - 4 / L:.3f}")
print(f"frequency exponent, quadrature: {local_exponent(L):.3f}")
print("NEGLECTED EFFECTS")
print(f"pair Coulomb energy: {U_eV:.4f} eV; over kT: {u:.3f}")
print(f"energy-integral factor, Coulomb energy at dominant separation: {coulomb_factor:.3f}")
print(f"factor from finite band width: {band_300:.3f}")
print(f"active third sites near a pair at dominant separation: {third_sites:.3f}")
print(f"tunnel integral at dominant separation: {tunnel:.5f} eV")
print(f"share of weight with level gap below twice that: {tunnel_share:.3f}")
print(f"site density: {site_density:.1e} 1/cm^3")
print(f"percolation distance: {r_c_nm:.1f} nm; hop rate: {rate_c:.2e} 1/s")
print(f"dc hopping, rough upper estimate: {sigma_dc:.1e} S/cm")
print(f"band conduction, rough: {sigma_band:.1e} S/cm")
print(f"field at which e F r = kT: {field_limit:.4f} MV/cm")
print(f"photon energy over kT: {const.hbar * omega / kT:.1e}")
print("SHALLOW-DONOR COMPARISON (rough; pair model fails: tunnel splitting > kT)")
print(f"decay length: {a_shallow:.1f} nm; temperature: {T_shallow:.0f} K")
print(f"pair Coulomb energy: {U_shallow:.4f} eV; over kT: {u_shallow:.1f}")
print(f"energy-integral factor from pair Coulomb energy: {shallow_factor:.2f}")
print("checks complete")
```

It prints:

```
TESTS
driven pair, loss from time integration: 0.049751 (reduced)
driven pair, loss from Debye formula: 0.049751 (reduced)
energy integral, four-state sum: 2.467401
pi^2/4: 2.467401
energy integral at u = 30: 32.0000
frequency exponent at L = 40, quadrature: 0.9011
conductivity ratio 100 K / 50 K, finite band, no Coulomb energy: 1.9996
EXAMPLE INPUTS (rough, defect-rich amorphous silicon)
temperature: 300 K; frequency: 10 MHz
density of levels g: 1.0e+18 1/(eV cm^3)
decay length a: 1.0 nm; attempt frequency: 1.0e+13 1/s
band width: 0.20 eV; permittivity: 11.7
tunnel prefactor: 0.50 eV
band conduction: 200 S/cm, 0.70 eV
EXAMPLE RESULTS
thermal energy kT: 0.02585 eV
angular frequency: 6.2832e+07 1/s
logarithm L: 11.978; L^4: 20581.8
dominant separation: 5.99 nm
numerical prefactor pi^4/384: 0.25367
leading conductivity: 1.359e-08 S/cm = 1.359e-06 S/m
leading conductivity at 1 MHz: 2.745e-09 S/cm
leading conductivity at 100 MHz: 5.784e-08 S/cm
factor from lower powers of L and phi: 1.2033
conductivity with that factor: 1.635e-08 S/cm
Monte Carlo conductivity: 1.640e-08 +- 4.9e-11 S/cm
frequency exponent 1-4/L: 0.666
frequency exponent, quadrature: 0.689
NEGLECTED EFFECTS
pair Coulomb energy: 0.0206 eV; over kT: 0.795
energy-integral factor, Coulomb energy at dominant separation: 1.250
factor from finite band width: 0.859
active third sites near a pair at dominant separation: 0.157
tunnel integral at dominant separation: 0.00125 eV
share of weight with level gap below twice that: 0.039
site density: 2.0e+17 1/cm^3
percolation distance: 14.8 nm; hop rate: 1.48e+00 1/s
dc hopping, rough upper estimate: 8.6e-14 S/cm
band conduction, rough: 3.5e-10 S/cm
field at which e F r = kT: 0.0432 MV/cm
photon energy over kT: 1.6e-06
SHALLOW-DONOR COMPARISON (rough; pair model fails: tunnel splitting > kT)
decay length: 2.0 nm; temperature: 5 K
pair Coulomb energy: 0.0103 eV; over kT: 23.8
energy-integral factor from pair Coulomb energy: 10.48
checks complete
```
